**Lacroix decoupling at particle-hole symmetry: cancellation of the logarithms**

For the symmetric Anderson model the program examines \(G=1/[z-\Delta-U^2/(4(z-3\Delta))]\), where \(U\) is the dot repulsion, \(\Delta\) the hybridization function and \(z\) the complex energy. It asserts that with exact cluster averages one source term of the decoupled equations vanishes and the other reduces to \(\Delta\), and that self-consistent solutions reach this form for a finite bath and a wide band. It also asserts that the error of the decoupling scales close to the fourth power of the coupling, both at and away from symmetry. Further assertions cover the exact two-site self-energy, the low- and high-temperature limits of the second-order scattering rate, and the coefficients of the logarithms for a trial function. For \(U/\Gamma=10\), with \(\Gamma\) the level half width, the output gives \(\pi\Gamma A(0)=0.107\) at symmetry, where \(A\) is the spectral function; the unitary value is 1. Away from symmetry the self-consistent solution approaches elastic scattering as the temperature falls. In the three-level cluster both methods give half filling at symmetry, but the double occupancy is 0.0613 exactly and 0.0438 in the decoupling.

## Program and output

```python
"""
Result under test: for the particle-hole symmetric Anderson model the Lacroix
decoupling of the equations of motion gives, at every temperature,
    G(z) = 1 / (z - Delta - U^2 / (4 (z - 3 Delta))),
without any logarithm and hence without a Kondo resonance.
Symbols: eps_d dot level, U repulsion, e and v bath energies and couplings,
Delta(z) = sum v^2/(z-e) (equal to -i*Gamma for a wide flat band, Im z > 0),
T temperature in energy units, n occupation per spin, Fermi energy = 0.
a_k = <d+ c_k>,  b_k = v_k sum_q v_q <c_q+ c_k>  (one spin).
Cluster energies are in meV; wide-band functions use Gamma = 1.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import root
from scipy.special import digamma, expit


def matsubara_nodes(T, n_exact=40, n_smooth=160, top=1e7):
    """Positive frequencies and weights for T*sum; the smooth tail is an integral."""
    first = (2 * np.arange(n_exact) + 1) * np.pi * T
    x, gl = np.polynomial.legendre.leggauss(n_smooth)
    low, high = np.log(2 * np.pi * T * n_exact), np.log(top)
    tail = np.exp(0.5 * (high + low) + 0.5 * (high - low) * x)
    tail_weight = gl * 0.5 * (high - low) * tail / (2 * np.pi)
    return (np.concatenate([first, tail]),
            np.concatenate([np.full(n_exact, T), tail_weight]))


# ---------- exact diagonalization of a dot with a few bath levels ----------
@lru_cache(maxsize=None)
def annihilators(n_modes):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for j in range(n_modes):
        op = np.eye(1)
        for i in range(n_modes):
            op = np.kron(op, parity if i < j else lower if i == j else np.eye(2))
        result.append(op)
    return result


class ExactCluster:
    def __init__(self, eps_d, U, e, v, T):
        c = annihilators(2 * (len(e) + 1))
        num = [op.T @ op for op in c]
        H = eps_d * (num[0] + num[1]) + U * num[0] @ num[1]
        for k in range(len(e)):
            for s in (0, 1):
                j = 2 * (k + 1) + s
                hop = c[j].T @ c[s]
                H = H + e[k] * num[j] + v[k] * (hop + hop.T)
        self.energy, vec = np.linalg.eigh(H)
        boltz = np.exp(-(self.energy - self.energy[0]) / T)
        self.prob = boltz / boltz.sum()
        self.rho = (vec * self.prob) @ vec.T
        self.d_matrix = vec.T @ c[0] @ vec
        self.c = c
        self.n = self.mean(num[0])
        self.double = self.mean(num[0] @ num[1])

    def mean(self, op):
        return float(np.sum(self.rho.T * op))

    def green(self, z):
        weight = self.d_matrix**2 * (self.prob[:, None] + self.prob[None, :])
        gap = self.energy[:, None] - self.energy[None, :]
        return np.sum(weight / (z + gap))


# ---------- Lacroix decoupling on the same finite bath ----------
def cauchy(coef, e, z):
    return (coef / (np.atleast_1d(z)[:, None] - e)).sum(axis=1)


def source_terms(z, a, b, eps_d, U, e, v):
    mirror = 2 * eps_d + U - z
    p = cauchy(v * a, e, z) + cauchy(v * a, e, mirror)
    q = cauchy(b, e, z) - cauchy(b, e, mirror)
    return p, q


def lacroix_green(z, y, eps_d, U, e, v):
    K = len(e)
    n, a, b = y[0], y[1:K + 1], y[K + 1:]
    delta = cauchy(v**2, e, z)
    d1 = z - eps_d - delta
    d2 = z - eps_d - U - 2 * delta + cauchy(v**2, e, 2 * eps_d + U - z)
    p, q = source_terms(z, a, b, eps_d, U, e, v)
    return (d2 + U * (n + p)) / (d1 * d2 - U * p * delta + U * q)


def solve_lacroix(eps_d, U, e, v, T):
    w, wt = matsubara_nodes(T)
    z = 1j * w
    delta = cauchy(v**2, e, z)
    fermi = expit(-e / T)

    def update(y):
        g = lacroix_green(z, y, eps_d, U, e, v)
        prop = 1 / (z[:, None] - e)
        n = 0.5 + 2 * np.sum(wt * g.real)
        a = v * 2 * (wt[:, None] * (g[:, None] * prop).real).sum(axis=0)
        b = v**2 * (fermi + 2 * (wt[:, None]
                    * ((delta * g)[:, None] * prop).real).sum(axis=0))
        return np.concatenate([[n], a, b])

    y = np.concatenate([[0.4], 0 * e, v**2 * fermi])
    for _ in range(500):
        y = 0.7 * y + 0.3 * update(y)
    y = root(lambda x: update(x) - x, y, tol=1e-13).x
    assert np.max(np.abs(update(y) - y)) < 1e-9
    g = lacroix_green(z, y, eps_d, U, e, v)
    g2 = ((z - eps_d - delta) * g - 1) / U
    double = 0.5 * y[0] + 2 * np.sum(wt * g2.real)
    return y, double


def symmetric_green(z, delta, U):
    return 1 / (z - delta - U**2 / (4 * (z - 3 * delta)))


# ---------- Lacroix decoupling for a wide flat band, Gamma = 1 ----------
def wide_kernels(z, w, eps_d, U, T):
    z = np.atleast_1d(z).astype(complex)
    partner = 2 * eps_d + U - z.conj()
    direct = 2j / (z[:, None] + 1j * w)
    mirrored = 2j / (partner[:, None] + 1j * w)
    log_part = (-digamma(0.5 - 1j * z / (2 * np.pi * T))
                + np.conj(digamma(0.5 - 1j * partner / (2 * np.pi * T)))
                - 1j * np.pi) / np.pi
    return z, direct, mirrored, log_part


def wide_p(kernels, g, wt):
    x = wt * g.conj()
    return kernels[1] @ x + np.conj(kernels[2] @ x)


def wide_green(kernels, g, wt, eps_d, U):
    z, log_part = kernels[0], kernels[3]
    n = 0.5 + 2 * np.sum(wt * g.real)
    p = wide_p(kernels, g, wt)
    d1, d2 = z - eps_d + 1j, z - eps_d - U + 3j
    return (d2 + U * (n + p)) / (d1 * d2 + U * (log_part + 2j * p))


def solve_wide(eps_d, U, temperatures):
    """Follow the self-consistent solution from high to low temperature."""
    answers, old = [], None
    for T in temperatures:
        w, wt = matsubara_nodes(T, top=1e6)
        kern = wide_kernels(1j * w, w, eps_d, U, T)
        scale = 1 + w
        if old is None:
            g = 1 / (1j * w - eps_d - 0.4 * U + 1j)
            for _ in range(400):
                g = 0.7 * g + 0.3 * wide_green(kern, g, wt, eps_d, U)
        else:
            h = old[1] * (1 + old[0])
            g = (np.interp(np.log(w), np.log(old[0]), h.real)
                 + 1j * np.interp(np.log(w), np.log(old[0]), h.imag)) / scale

        def residual(x):
            trial = (x[:len(w)] + 1j * x[len(w):]) / scale
            r = (wide_green(kern, trial, wt, eps_d, U) - trial) * scale
            return np.concatenate([r.real, r.imag])

        x = np.concatenate([(g * scale).real, (g * scale).imag])
        for method in ("hybr", "lm"):
            x = root(residual, x, method=method, tol=1e-11).x
            if np.max(np.abs(residual(x))) < 1e-7:
                break
        assert np.max(np.abs(residual(x))) < 1e-7
        g = (x[:len(w)] + 1j * x[len(w):]) / scale
        at_zero = wide_kernels(0.0, w, eps_d, U, T)
        g0 = wide_green(at_zero, g, wt, eps_d, U)[0]
        answers.append((T, 0.5 + 2 * np.sum(wt * g.real), g0))
        old = (w, g)
    return answers, old


# ---------- inputs of the example ----------
U, Gamma = 1.5, 0.15                       # meV
T_kelvin = 0.015
kB = const.k / const.e * 1e3               # meV/K
kT = kB * T_kelvin
u = U / Gamma
print(f"U = {U} meV, Gamma = {Gamma} meV, U/Gamma = {u:.1f}")
print(f"temperature = {1e3*T_kelvin:.0f} mK, kT = {kT:.5f} meV")

# ---------- symmetry of exact averages removes the source logarithms ----------
e = np.array([-0.6, 0.0, 0.6])
v = np.full(3, np.sqrt(Gamma * 0.6 / np.pi))
T_cluster = 0.05
ed = ExactCluster(-U / 2, U, e, v, T_cluster)
a_exact = np.array([ed.mean(ed.c[0].T @ ed.c[2 * k + 2]) for k in range(3)])
b_exact = np.array([v[k] * sum(v[q] * ed.mean(ed.c[2 * q + 2].T @ ed.c[2 * k + 2])
                               for q in range(3)) for k in range(3)])
z_test = np.array([0.2 + 0.3j])
p_sym, q_sym = source_terms(z_test, a_exact, b_exact, -U / 2, U, e, v)
assert abs(p_sym[0]) < 1e-10
assert abs(q_sym[0] - cauchy(v**2, e, z_test)[0]) < 1e-10
p_off, _ = source_terms(z_test, a_exact, b_exact, -U / 2 + 0.2, U, e, v)
assert abs(p_off[0]) > 1e-4                # the cancellation is not automatic

# ---------- the self-consistent solution has the closed form at any T ----------
z_line = 1j * np.array([0.05, 0.2, 1.0, 4.0])
for T in (0.05, 0.2):
    y, _ = solve_lacroix(-U / 2, U, e, v, T)
    closed = symmetric_green(z_line, cauchy(v**2, e, z_line), U)
    assert np.max(np.abs(lacroix_green(z_line, y, -U / 2, U, e, v) - closed)) < 1e-5

# ---------- first error of the decoupling is of fourth order in v ----------
for name, level in (("at symmetry", -U / 2), ("off symmetry", -0.5)):
    errors = []
    for coupling in (0.04, 0.02):
        vv = np.full(3, coupling)
        z1 = np.array([1j * np.pi * 0.3])
        y, _ = solve_lacroix(level, U, e, vv, 0.3)
        exact = ExactCluster(level, U, e, vv, 0.3).green(z1[0])
        errors.append(abs(lacroix_green(z1, y, level, U, e, vv)[0] - exact))
    power = np.log2(errors[0] / errors[1])
    print(f"power of v in the error of G, {name}: {power:.2f}")
    assert abs(power - 4) < 0.3

# ---------- one bath level at zero energy: exact 9 Delta, Lacroix 3 Delta ----------
v1 = 0.1
dimer = ExactCluster(-U / 2, U, np.array([0.0]), np.array([v1]), 0.001)
for z in (0.3j, 0.2 + 0.1j):
    hyb = v1**2 / z
    sigma = z - hyb - 1 / dimer.green(z)   # Hartree part U/2 removed
    assert abs(sigma - U**2 / (4 * (z - 9 * hyb))) < 1e-8
eta = 1e-3
zs = 1j * eta
slope_exact = 1 - (zs - v1**2 / zs - 1 / dimer.green(zs)).imag / eta
slope_lac = 1 - (U**2 / (4 * (zs - 3 * v1**2 / zs))).imag / eta
print(f"one bath level, v = {v1} meV: 1/Z exact {slope_exact:.2f}, Lacroix {slope_lac:.2f}")

# ---------- second-order scattering rate at the Fermi energy, Gamma = 1 ----------
def second_order_rate(T, size=1600):
    """-Im Sigma(0)*Gamma/U^2 from the triple convolution with Fermi factors."""
    h = np.pi / size
    x = np.tan(-np.pi / 2 + h * (np.arange(size) + 0.5))
    c = x[:, None] + x[None, :]
    f, fc = expit(-x / T), expit(-c / T)
    phase = (np.outer(1 - f, 1 - f) * fc + np.outer(f, f) * (1 - fc))
    return h**2 * np.sum(phase / (1 + c**2)) / np.pi**2


rates = {T: second_order_rate(T) for T in (0.02, 0.2, 1.0, 1000.0)}
for T, rate in rates.items():
    print(f"T/Gamma = {T:g}: second-order -Im Sigma(0)*Gamma/U^2 = {rate:.5f}")
print(f"Lacroix value of the same quantity at every T = {1/12:.5f}")
assert abs(rates[0.02] / (0.02**2 / 2) - 1) < 0.05
assert abs(rates[1000.0] * 12 - 1) < 0.01

# ---------- coefficients of the logarithms for a fixed trial function ----------
def log_growth(level):
    values = []
    for T in (1e-4, 1e-6):
        w, wt = matsubara_nodes(T, top=1e6)
        trial = 0.5 / (1j * w - level + 1j) + 0.5 / (1j * w - level - u + 1j)
        kern = wide_kernels(0.0, w, level, u, T)
        values.append((wide_p(kern, trial, wt)[0], kern[3][0]))
    g_zero = 0.5 / (-level + 1j) + 0.5 / (-level - u + 1j)
    return values[1][0] - values[0][0], values[1][1] - values[0][1], g_zero


dp, dl, g_zero = log_growth(-2.0)
assert abs(dp - np.conj(g_zero) * np.log(100) / np.pi) < 2e-3
assert abs(dl - np.log(100) / np.pi) < 1e-3
dp, dl, _ = log_growth(-u / 2)
assert abs(dp) < 1e-9 and abs(dl) < 1e-9

# ---------- self-consistent wide-band solutions ----------
excess_sym = u**2 / 12
sym_run, (w_sym, g_sym) = solve_wide(-u / 2, u, [1.0, 0.1, 0.01])
assert np.max(np.abs(g_sym - symmetric_green(1j * w_sym, -1j, u))) < 1e-5
for T, n, g0 in sym_run:
    assert abs((1 / g0).imag - 1 - excess_sym) < 1e-3 and abs(n - 0.5) < 1e-4
print(f"symmetric point: Im(1/G(0))/Gamma = {(1/sym_run[-1][2]).imag:.3f} (unitary: 1)")
off_run, _ = solve_wide(-2.0, u, [1.0, 0.1, 1e-2, 1e-3, 1e-4, 1e-6, 1e-8, 1e-10, 1e-12])
print("Lacroix off symmetry, eps_d = -2 Gamma:")
for T, n, g0 in off_run:
    print(f"  T/Gamma = {T:.0e}: Im(1/G(0))/Gamma = {(1/g0).imag:.3f}, "
          f"n = {n:.4f}, pi*Gamma*A(0) = {-g0.imag:.3f}")
T, n, g0 = off_run[-1]
assert abs((1 / g0).imag - 1) < 0.2 * excess_sym
print(f"  Friedel value sin^2(pi n) for the last n = {np.sin(np.pi*n)**2:.3f}")

# ---------- occupations: Lacroix against the exact cluster ----------
print(f"cluster: bath levels {e[0]}, {e[1]}, {e[2]} meV, v = {v[0]:.4f} meV, "
      f"kT = {T_cluster} meV")
for level in (-0.75, -0.45, -0.15, 0.15):
    ed = ExactCluster(level, U, e, v, T_cluster)
    y, double = solve_lacroix(level, U, e, v, T_cluster)
    print(f"  eps_d = {level:+.2f} meV: n exact {ed.n:.4f}, Lacroix {y[0]:.4f}; "
          f"double exact {ed.double:.4f}, Lacroix {double:.4f}")
    assert 0 < y[0] < 1
    if level == -U / 2:
        assert abs(ed.n - 0.5) < 1e-10 and abs(y[0] - 0.5) < 1e-6

# ---------- conductance of the dot ----------
def transmission(x):
    return -Gamma * symmetric_green(x, -1j * Gamma, U).imag


G0 = 2 * const.e**2 / const.h * 1e6
thermal = quad(lambda t: 0.5 * transmission(2 * kT * np.arctanh(t)), -1, 1)[0]
assert abs(transmission(0.0) - 1 / (1 + excess_sym)) < 1e-12
assert transmission(0.3 * Gamma) > transmission(0.0)   # a dip, not a peak
print(f"Lacroix pi*Gamma*A(0) at symmetry = {transmission(0.0):.4f}")
print(f"conductance: Lacroix {G0*thermal:.2f} uS, unitary limit {G0:.2f} uS")
TK = np.sqrt(Gamma * U / 2) * np.exp(-np.pi * U / (8 * Gamma))
print(f"Kondo scale (scaling estimate) = {TK:.5f} meV = {1e3*TK/kB:.0f} mK")
near, _ = solve_wide(-u / 2 + 0.1, u, [1.0, 0.1, kT / Gamma])
print(f"level {0.1*Gamma:.3f} meV off symmetry: Lacroix pi*Gamma*A(0) = {-near[-1][2].imag:.4f}")

# ---------- size of neglected effects, rough GaAs values ----------
spacing, density, mass, g_factor = 0.4, 3e15, 0.067, 0.44
E_F = np.pi * const.hbar**2 * density / (mass * const.m_e) / const.e * 1e3
other = (Gamma / (U / 2 + spacing))**2
band = Gamma / np.pi * np.log((E_F + U / 2) / (E_F - U / 2))
mu_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
print(f"rough inputs: spacing {spacing} meV, density {density:.0e} m^-2, "
      f"mass {mass}, |g| {g_factor}")
print(f"next dot level: spacing/Gamma = {spacing/Gamma:.2f}, transmission about {other:.4f}")
print(f"lead Fermi energy = {E_F:.1f} meV, level-shift variation over U = {band:.4f} meV")
print(f"temperature: T/T_K = {kT/TK:.2f}, (T/T_K)^2 = {(kT/TK)**2:.3f}")
print(f"field with Zeeman splitting equal to the Kondo scale = {TK/(g_factor*mu_B):.2f} T")
print("every check passed")
```

It prints:

```
U = 1.5 meV, Gamma = 0.15 meV, U/Gamma = 10.0
temperature = 15 mK, kT = 0.00129 meV
power of v in the error of G, at symmetry: 3.98
power of v in the error of G, off symmetry: 3.97
one bath level, v = 0.1 meV: 1/Z exact 7.25, Lacroix 19.75
T/Gamma = 0.02: second-order -Im Sigma(0)*Gamma/U^2 = 0.00020
T/Gamma = 0.2: second-order -Im Sigma(0)*Gamma/U^2 = 0.01371
T/Gamma = 1: second-order -Im Sigma(0)*Gamma/U^2 = 0.06081
T/Gamma = 1000: second-order -Im Sigma(0)*Gamma/U^2 = 0.08334
Lacroix value of the same quantity at every T = 0.08333
symmetric point: Im(1/G(0))/Gamma = 9.333 (unitary: 1)
Lacroix off symmetry, eps_d = -2 Gamma:
  T/Gamma = 1e+00: Im(1/G(0))/Gamma = 2.728, n = 0.4229, pi*Gamma*A(0) = 0.326
  T/Gamma = 1e-01: Im(1/G(0))/Gamma = 1.927, n = 0.4301, pi*Gamma*A(0) = 0.519
  T/Gamma = 1e-02: Im(1/G(0))/Gamma = 1.394, n = 0.4281, pi*Gamma*A(0) = 0.701
  T/Gamma = 1e-03: Im(1/G(0))/Gamma = 1.185, n = 0.4279, pi*Gamma*A(0) = 0.808
  T/Gamma = 1e-04: Im(1/G(0))/Gamma = 1.101, n = 0.4279, pi*Gamma*A(0) = 0.861
  T/Gamma = 1e-06: Im(1/G(0))/Gamma = 1.042, n = 0.4279, pi*Gamma*A(0) = 0.904
  T/Gamma = 1e-08: Im(1/G(0))/Gamma = 1.022, n = 0.4279, pi*Gamma*A(0) = 0.919
  T/Gamma = 1e-10: Im(1/G(0))/Gamma = 1.014, n = 0.4279, pi*Gamma*A(0) = 0.925
  T/Gamma = 1e-12: Im(1/G(0))/Gamma = 1.009, n = 0.4279, pi*Gamma*A(0) = 0.929
  Friedel value sin^2(pi n) for the last n = 0.950
cluster: bath levels -0.6, 0.0, 0.6 meV, v = 0.1693 meV, kT = 0.05 meV
  eps_d = -0.75 meV: n exact 0.5000, Lacroix 0.5000; double exact 0.0613, Lacroix 0.0438
  eps_d = -0.45 meV: n exact 0.4523, Lacroix 0.4671; double exact 0.0338, Lacroix 0.0347
  eps_d = -0.15 meV: n exact 0.3506, Lacroix 0.3616; double exact 0.0178, Lacroix 0.0152
  eps_d = +0.15 meV: n exact 0.1872, Lacroix 0.1976; double exact 0.0064, Lacroix 0.0046
Lacroix pi*Gamma*A(0) at symmetry = 0.1071
conductance: Lacroix 8.30 uS, unitary limit 77.48 uS
Kondo scale (scaling estimate) = 0.00661 meV = 77 mK
level 0.015 meV off symmetry: Lacroix pi*Gamma*A(0) = 0.2037
rough inputs: spacing 0.4 meV, density 3e+15 m^-2, mass 0.067, |g| 0.44
next dot level: spacing/Gamma = 2.67, transmission about 0.0170
lead Fermi energy = 10.7 meV, level-shift variation over U = 0.0067 meV
temperature: T/T_K = 0.20, (T/T_K)^2 = 0.038
field with Zeeman splitting equal to the Kondo scale = 0.26 T
every check passed
```
